Surface flat bands of rhombohedral (ABC) graphene multilayers

In a rhombohedral stack of N graphene layers, one conduction band and one valence band near zero energy live on the two outer layers. At fixed in-plane momentum the stack is a one-dimensional chain with two alternating bonds, and solving that chain gives the energy, the layer profile, the winding number and the density of states of these bands.

1. Premises and conventions

• The layers are numbered l = 1 … N, with N ≥ 2. Each has two sublattices, A and B.
• Electrons are independent. Momentum p = (p_x, p_y) is measured from one valley corner of the Brillouin zone, with p = |p| and p_x + i p_y = p e^(iφ).
• Within a layer, A and B are coupled by the Dirac term: the matrix element from A to B is v p e^(iφ), and from B to A it is v p e^(−iφ). Here v is the band velocity.
• Between layers, the one coupling kept is γ₁ > 0, which joins B of layer l to A of layer l+1. This is the rhombohedral stacking rule.
• All sites have the same energy, taken as zero. There is no voltage between the layers.
• The other valley is the time-reversed partner. It has the same energies, and φ enters with the opposite sense of rotation.

Let a_l and b_l be the amplitudes on A and B of layer l. The Schrödinger equation reads

E a_l = v p e^(−iφ) b_l + γ₁ b_(l−1)
E b_l = v p e^(iφ) a_l + γ₁ a_(l+1)

with b_0 = 0 and a_(N+1) = 0, because there are no layers 0 and N+1.

2. Reduction to a chain

Substitute a_l = e^(i(l−1)φ) α_l and b_l = e^(ilφ) β_l. Every term of the first equation then carries the factor e^(i(l−1)φ), and every term of the second carries e^(ilφ). These factors cancel. With x = v p/γ₁ and ε = E/γ₁,

ε α_l = x β_l + β_(l−1)
ε β_l = x α_l + α_(l+1)

This is a Su–Schrieffer–Heeger (SSH) chain of 2N sites, A₁–B₁–A₂–B₂ … A_N–B_N. Its bonds alternate between x (inside a layer) and 1 (between layers), and both end bonds are x. At x = 0 the sites A₁ and B_N are cut off and have zero energy. The surface bands grow out of these two sites.

Changing the sign of all β_l turns a solution at ε into one at −ε, so levels come in pairs ±ε.

To find them, multiply the first equation by ε and insert the second:

ε² α_l = (1 + x²) α_l + x (α_(l+1) + α_(l−1)), for l = 2 … N.

For l = 1 the term β_0 is missing, so ε² α_1 = x² α_1 + x α_2. The general equation also covers l = 1 if a fictitious α_0 is introduced with x α_0 + α_1 = 0. The other boundary condition is α_(N+1) = 0.

3. The surface solution

Try α_l = (−1)^l sinh[(N+1−l)κ] with κ > 0. It vanishes at l = N+1. Since sinh(s+κ) + sinh(s−κ) = 2 sinh s cosh κ, it obeys α_(l+1) + α_(l−1) = −2 cosh κ · α_l. Hence

ε² = 1 + x² − 2x cosh κ.

The condition x α_0 + α_1 = 0 fixes κ:

x = sinh(Nκ)/sinh[(N+1)κ]. (1)

Because sinh(t)/t increases with t, the right side of (1) is less than N/(N+1). It tends to N/(N+1) for κ → 0 and to 0 for κ → ∞. By continuity, a solution κ > 0 exists precisely when

x < N/(N+1).

The condition v p < γ₁ is the limit of this for N → ∞.

Inserting (1) into ε² and using sinh²s + sinh²t − 2 sinh s sinh t cosh(s−t) = sinh²(s−t), with s = (N+1)κ and t = Nκ, gives

|ε| = sinh κ/sinh[(N+1)κ]. (2)

For the positive level, the second chain equation then yields β_l = (−1)^l sinh(lκ). The A amplitude is largest in layer 1 and the B amplitude is largest in layer N, with equal total weight on the two sublattices.

4. Energy and decay at large N

Set q = e^(−κ). Equations (1) and (2) become

x = q (1 − δ), with δ = q^(2N)/(1 + q² + … + q^(2N))
|ε| = q^N (1 − q²)/(1 − q^(2N+2))

Each of the N+1 terms in the denominator of δ is at least q^(2N), so δ ≤ 1/(N+1). This gives q ≤ x(1 + 1/N) and therefore q^(2N) < e² x^(2N), where e is the base of natural logarithms. The denominator is also at least 1, so δ ≤ q^(2N).

Now hold x < 1 fixed and let N grow. Then Nδ → 0, so q → x and (q/x)^N = (1 − δ)^(−N) → 1. The result is

E ≈ ±γ₁ (v p/γ₁)^N [1 − (v p/γ₁)²]. (3)

The ratio of the two sides tends to 1. The same formula holds at fixed N for small x: there δ is of order x^(2N), so the relative correction to (3) is of order x^(2N).

For the profile, α_l/α_1 → (−q)^(l−1) at fixed l as N grows, and q → x. Counted from the top surface, the A amplitude therefore decays as

α_l/α_1 → (−v p/γ₁)^(l−1).

The B amplitude decays in the same way from the bottom surface. Summing the geometric series of squares shows that the share of the probability on the two end sites A₁ and B_N tends to 1 − x².

5. The remaining levels

Replacing κ by iθ gives oscillating solutions, with

ε² = 1 + x² − 2x cos θ and sin(Nθ) − x sin[(N+1)θ] = 0.

At the N points θ_j = (j − 1/2)π/N, j = 1 … N, the first sine is alternately +1 and −1. Since x < 1, it sets the sign of the left side. There are thus N − 1 sign changes and at least N − 1 roots between 0 and π. Together with the surface solution they supply N different values of ε², which is all that an N-component equation for α_l allows.

The oscillating levels satisfy |ε| ≥ 1 − x > 1/(N+1). The surface level satisfies |ε| < 1/(N+1), from (2) and the growth of sinh(t)/t. The surface pair is therefore the pair closest to zero energy.

To count carriers, we also need to know that the lowest positive level rises with x at every x > 0. Write the second chain equation as ε β = Q α, where Q has x on its diagonal and 1 just above it. The positive levels are the singular values of Q. The entries of Q⁻¹ are (−1)^m/x^(m+1) on the m-th diagonal above the main one, m = 0 … N−1. Reversing the sign of every second basis vector makes all of them non-negative without changing the singular values. The largest singular value of such a matrix is the maximum of uᵀ Q⁻¹ w over unit vectors u and w with non-negative components, and it falls when the entries fall. As x rises, the largest singular value of Q⁻¹ falls, so its reciprocal, the lowest positive level, rises.

6. Winding number

Return to the original amplitudes. For the positive surface level,

b_N/a_1 = e^(iNφ) β_N/α_1 = (−1)^(N−1) e^(iNφ).

When the momentum is carried once around p = 0, the relative phase between the bottom B site and the top A site turns N times. The winding number is N in this valley and −N in the other.

7. Density of states

Let g = 4 count two spins and two valleys. States fill momentum space with density g/(2πħ)² per unit area of the sample, so a disc of radius p holds

n = g π p²/(2πħ)² = g p²/(4πħ²) = g γ₁² x²/(4πħ²v²).

The density of states per area and energy is D = (dn/dx)/(γ₁ d|ε|/dx). At fixed N, x is a power series in q that starts with q. It can be inverted, so |ε| is a power series in x and may be differentiated term by term. Formula (3) then gives, for small x,

D ≈ [g γ₁/(2πħ²v²)] · x^(2−N)/[N − (N+2)x²]. (4)

In the limit E → 0, x = (|E|/γ₁)^(1/N), and

D → [g γ₁/(2πNħ²v²)] (|E|/γ₁)^(2/N − 1).

The density of states follows |E|^(2/N − 1). For N > 2 the exponent is negative and D diverges at zero energy. For a tetralayer, D varies as |E|^(−1/2).

8. Numerical illustration: a tetralayer

Take N = 4 and an electron density n = 5 × 10¹¹ cm⁻², counted from neutrality, at zero temperature and with both spins and both valleys equally filled. The model parameters are an assumed velocity v = 10⁶ m/s and an assumed coupling γ₁ = 0.4 eV.

Step 1, Fermi momentum. Since the lowest positive level rises with p, the electrons fill a disc. Its radius is k_F = p_F/ħ = √(4πn/g) = 0.125 nm⁻¹.

Step 2, chain parameter. x_F = ħ v k_F/γ₁ = 0.206. This is below N/(N+1) = 4/5, so the states at the Fermi level are surface states.

Step 3, Fermi energy. Formula (3) gives E_F = γ₁ x_F⁴ (1 − x_F²) = 0.693 meV above neutrality. Diagonalising the 8 × 8 chain matrix gives 0.693 meV.

Step 4, other bands. Inside the disc, the remaining conduction levels lie at or above γ₁(1 − x_F) = 318 meV. They are empty.

Step 5, location. At the Fermi momentum, a fraction 0.957 of the probability sits on A₁ and B₄ together, half of it on each outer surface.

Step 6, density of states. Formula (4) gives D = 3.69 × 10¹¹ states per meV and cm² at the Fermi energy.

Within this model, the whole electron density is held by the surface conduction band, in an energy window of 0.693 meV.